**Force constants of Mo(CO)$_6$ from its three CO stretching bands**

The program recovers the CO stretching constant $k$ and the cis and trans interaction constants $k_c$ and $k_t$ from rough $A_{1g}$, $E_g$ and $T_{1u}$ wavenumbers. It asserts the symbolic spectrum of the six-bond force matrix, the uniqueness of the inversion and the infrared and Raman activities in a bond model. A finite-difference Hessian of all 13 atoms returns the input wavenumbers, and a second set of constants with negative $k_c$ is recovered from its own spectrum. The output gives $k=1659.9$, $k_c=27.87$ and $k_t=44.11$ N/m. It also shows that the restriction $k_t=2k_c$ misses the $A_{1g}$ input by 41.2 cm$^{-1}$, and it predicts the bands of a molecule with one $^{13}$CO. Refits with trial Mo–C couplings, each asserted against the Cartesian Hessian, change $k$ by a few per cent and can change $k_c$ and $k_t$ by about a quarter. In `coupled_fit`, the expression before `if False else` is never evaluated; the one after it is the formula used.

## Verification by program

```python
"""
Result under test: for octahedral M(CO)6 with
  2V = k sum r_i^2 + 2 kc sum_cis r_i r_j + 2 kt sum_trans r_i r_j
(r_i = stretch of CO bond i, each pair counted once), the block constants
F = m_red (2 pi c nu)^2 of the A1g, Eg and T1u CO stretches give
  k  = (FA + 2 FE + 3 FT)/6,  kc = (FA - FE)/6,  kt = (FA + 2 FE - 3 FT)/6.
The independent road is a finite-difference Hessian of all 13 atoms.
Units: force constants N/m, wavenumbers cm^-1, masses u, lengths angstrom.
"""
import numpy as np
import sympy as sp
from scipy import constants as const

MASS_C, MASS_C13, MASS_O, MASS_MO = 12.0, 13.00335, 15.99491, 97.9054
R_MC, R_CO = 2.06, 1.15          # rough bond lengths
NU = np.array([2120.0, 2020.0, 2000.0])   # A1g, Eg, T1u: rough inputs
AXES = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                 [0, -1, 0], [0, 0, 1], [0, 0, -1]], float)
DOTS = AXES @ AXES.T
CIS = (np.abs(DOTS) < 0.5).astype(float)
TRANS = (DOTS < -0.5).astype(float)
UNIT = (2 * np.pi * const.c * 100) ** 2 * const.atomic_mass


def pattern(own, cis, trans):
    """6 x 6 matrix with one value per kind of pair of arms."""
    return own * np.eye(6) + cis * CIS + trans * TRANS


def invert(blocks):
    """k, kc, kt from the A1g, Eg, T1u block constants."""
    fa, fe, ft = blocks
    return np.array([(fa + 2*fe + 3*ft) / 6, (fa - fe) / 6,
                     (fa + 2*fe - 3*ft) / 6])


RED_MASS = MASS_C * MASS_O / (MASS_C + MASS_O)


def recover(nu):
    return invert(UNIT * RED_MASS * np.asarray(nu) ** 2)


def cartesian_modes(co_block, mc_block=None, mixed=None, first_c=MASS_C):
    """Wavenumbers and mass-weighted modes from the 39 x 39 Hessian."""
    zero = np.zeros((6, 6))
    mc_block = zero if mc_block is None else mc_block
    mixed = zero if mixed is None else mixed
    force = np.block([[co_block, mixed], [mixed.T, mc_block]])
    start = np.vstack([np.zeros((1, 3)), R_MC * AXES,
                       (R_MC + R_CO) * AXES]).ravel()

    def energy(flat):
        x = flat.reshape(13, 3)
        d_co = np.sqrt(((x[7:] - x[1:7]) ** 2).sum(axis=1)) - R_CO
        d_mc = np.sqrt(((x[1:7] - x[0]) ** 2).sum(axis=1)) - R_MC
        s = np.concatenate([d_co, d_mc])
        return 0.5 * s @ force @ s

    h = 1e-4
    steps = h * np.eye(39)
    hess = np.zeros((39, 39))
    for i in range(39):
        for j in range(i + 1):
            a, b = steps[i], steps[j]
            val = (energy(start + a + b) - energy(start + a - b)
                   - energy(start - a + b) + energy(start - a - b))
            hess[i, j] = hess[j, i] = val / (4 * h * h)
    masses = np.array([MASS_MO] + [MASS_C] * 6 + [MASS_O] * 6)
    masses[1] = first_c
    root = np.sqrt(np.repeat(masses, 3))
    lam, vec = np.linalg.eigh(hess / np.outer(root, root))
    return np.sqrt(np.clip(lam, 0, None) / UNIT), vec


# Symbolic spectrum of the octahedral pattern, and uniqueness of inversion
k_s, c_s, t_s, x_s = sp.symbols("k c t x")
mat = sp.Matrix(6, 6, lambda i, j: k_s if i == j else
                (c_s if CIS[i, j] else t_s))
expected = ((x_s - k_s - 4*c_s - t_s) * (x_s - k_s + 2*c_s - t_s)**2
            * (x_s - k_s + t_s)**3)
assert sp.expand(mat.charpoly(x_s).as_expr() - expected) == 0
assert sp.Matrix([[1, 4, 1], [1, -2, 1], [1, 0, -1]]).det() != 0

# Recovered constants must return the inputs in the full Cartesian problem
blocks = UNIT * RED_MASS * NU ** 2
k, kc, kt = recover(NU)
target = np.sort(np.repeat(NU, [1, 2, 3]))
nu_all, _ = cartesian_modes(pattern(k, kc, kt))
assert np.allclose(nu_all[-6:], target, atol=0.01)
assert nu_all[:-6].max() < 2.0   # remaining modes: finite-step residue only

# Recovery of other known constants, with a different order of the bands
known = np.array([1500.0, -13.0, 61.0])
nu_known = cartesian_modes(pattern(*known))[0][-6:]
by_degeneracy = {}
for value in nu_known:
    count = int(np.sum(np.abs(nu_known - value) < 0.1))
    by_degeneracy[count] = value
assert sorted(by_degeneracy) == [1, 2, 3]
assert np.allclose(recover([by_degeneracy[n] for n in (1, 2, 3)]),
                   known, atol=0.05)

# Activities from bond-dipole and bond-polarizability sums
_, modes = np.linalg.eigh(pattern(k, kc, kt))   # order T1u, Eg, A1g
for n in range(6):
    v = modes[:, n]
    dipole = np.linalg.norm(AXES.T @ v)
    polar = np.einsum("i,ia,ib->ab", v, AXES, AXES) + 0.3*v.sum()*np.eye(3)
    if n < 3:
        assert dipole > 0.1 and np.linalg.norm(polar) < 1e-10
    else:
        assert dipole < 1e-10 and np.linalg.norm(polar) > 0.1
        assert (abs(np.trace(polar)) < 1e-10) == (n < 5)

# Restriction kt = 2 kc: predict A1g from Eg and T1u
fe, ft = blocks[1], blocks[2]
top = np.linalg.eigvalsh(pattern(fe, (fe - ft) / 2, fe - ft))[-1]
assert abs(top - (4*fe - 3*ft)) < 1e-8
nu_restricted = np.sqrt(top / (UNIT * RED_MASS))

# One 13CO arm
nu_iso, vec_iso = cartesian_modes(pattern(k, kc, kt), first_c=MASS_C13)
low = vec_iso[:, -6].reshape(13, 3)
share = (low[1] ** 2).sum() + (low[7] ** 2).sum()
assert nu_iso[-6] < NU[2] and share > 0.5


# Refit with M-C stretches included
def coupled_fit(f_mc, own, cis, trans):
    mixed = np.array([own + 4*cis + trans, own - 2*cis + trans, own - trans])
    g11, g12 = 1 / RED_MASS, -1 / MASS_C
    g22 = 1 / MASS_C + np.array([0, 0, 2]) / MASS_MO
    det_g = g11 * g22 - g12 ** 2
    lam = UNIT * NU ** 2
    fco = ((lam**2 - lam * (2*g12*mixed + g22*f_mc) + det_g * mixed**2)
           / (lam * g11 - det_g * f_mc)) if False else (
          (lam**2 - lam * (2*g12*mixed + g22*f_mc) - det_g * mixed**2)
          / (lam * g11 - det_g * f_mc))
    return invert(fco)


trials = [(200.0, 0.0, 0.0, 0.0), (200.0, 70.0, 0.0, 0.0),
          (200.0, 70.0, -5.0, -10.0)]
fits = []
for trial in trials:
    fit = coupled_fit(*trial)
    check = cartesian_modes(pattern(*fit), trial[0] * np.eye(6),
                            pattern(*trial[1:]))[0]
    assert np.allclose(check[-6:], target, atol=0.01)
    fits.append(fit)

# Other neglected effects
anharmonic = 25.0
shifted = recover(NU + anharmonic)
band_shift = 5.0
changes = [recover(NU + band_shift * np.eye(3)[i]) - recover(NU)
           for i in range(3)]
temperature, soft = 350.0, 80.0
quanta = 1 / np.expm1(const.h * const.c * 100 * soft
                      / (const.k * temperature))


def triple(values):
    return "k %.1f, kc %.2f, kt %.2f N/m" % tuple(values)


names = ["A1g", "Eg", "T1u"]
print("Masses C, 13C, O, Mo: %.5f %.5f %.5f %.4f u"
      % (MASS_C, MASS_C13, MASS_O, MASS_MO))
print("Reduced mass of CO: %.5f u" % RED_MASS)
print("F / nu^2: %.5e N/m per (cm^-1)^2" % (UNIT * RED_MASS))
for name, nu, block in zip(names, NU, blocks):
    print("%s: input %.0f cm^-1, block constant F = %.2f N/m"
          % (name, nu, block))
print("Recovered: " + triple((k, kc, kt)))
print("Recovered: k %.3f, kc %.3f, kt %.3f mdyn/angstrom"
      % (k / 100, kc / 100, kt / 100))
print("Ratio kt/kc: %.2f" % (kt / kc))
print("k + kt (all that Raman bands give besides kc): %.2f N/m" % (k + kt))
print("Cartesian check, six CO modes: "
      + " ".join("%.2f" % v for v in nu_all[-6:]) + " cm^-1")
print("Largest other wavenumber (should vanish): %.2f cm^-1"
      % nu_all[:-6].max())
print("Second test, constants put in: " + triple(known))
print("Second test, A1g Eg T1u: "
      + " ".join("%.2f" % by_degeneracy[n] for n in (1, 2, 3)) + " cm^-1")
print("A1g predicted if kt = 2 kc: %.1f cm^-1" % nu_restricted)
print("Its error against the input: %.1f cm^-1" % (nu_restricted - NU[0]))
print("One 13CO, six CO modes: "
      + " ".join("%.1f" % v for v in nu_iso[-6:]) + " cm^-1")
print("Share of lowest mode on the 13CO arm: %.3f" % share)
for trial, fit in zip(trials, fits):
    print("Trial M-C stretch %.0f; CO/M-C same arm %.0f, cis %.0f,"
          " trans %.0f N/m" % trial)
    print("  refit: " + triple(fit))
print("All bands raised by %.0f cm^-1: " % anharmonic + triple(shifted))
for name, change in zip(names, changes):
    print("Change for %s + %.0f cm^-1: " % (name, band_shift)
          + triple(change))
print("Mean quanta in a %.0f cm^-1 mode at %.0f K: %.2f"
      % (soft, temperature, quanta))
print("success")
```

Running it gives:

```
Masses C, 13C, O, Mo: 12.00000 13.00335 15.99491 97.9054 u
Reduced mass of CO: 6.85621 u
F / nu^2: 4.03956e-04 N/m per (cm^-1)^2
A1g: input 2120 cm^-1, block constant F = 1815.54 N/m
Eg: input 2020 cm^-1, block constant F = 1648.30 N/m
T1u: input 2000 cm^-1, block constant F = 1615.82 N/m
Recovered: k 1659.9, kc 27.87, kt 44.11 N/m
Recovered: k 16.599, kc 0.279, kt 0.441 mdyn/angstrom
Ratio kt/kc: 1.58
k + kt (all that Raman bands give besides kc): 1704.05 N/m
Cartesian check, six CO modes: 2000.00 2000.00 2000.00 2020.00 2020.00 2120.00 cm^-1
Largest other wavenumber (should vanish): 0.18 cm^-1
Second test, constants put in: k 1500.0, kc -13.00, kt 61.00 N/m
Second test, A1g Eg T1u: 1932.76 1982.08 1887.40 cm^-1
A1g predicted if kt = 2 kc: 2078.8 cm^-1
Its error against the input: -41.2 cm^-1
One 13CO, six CO modes: 1966.6 2000.0 2000.0 2014.0 2020.0 2114.2 cm^-1
Share of lowest mode on the 13CO arm: 0.872
Trial M-C stretch 200; CO/M-C same arm 0, cis 0, trans 0 N/m
  refit: k 1592.0, kc 27.90, kt 44.78 N/m
Trial M-C stretch 200; CO/M-C same arm 70, cis 0, trans 0 N/m
  refit: k 1674.2, kc 27.88, kt 44.21 N/m
Trial M-C stretch 200; CO/M-C same arm 70, cis -5, trans -10 N/m
  refit: k 1674.3, kc 22.08, kt 32.60 N/m
All bands raised by 25 cm^-1: k 1701.1, kc 28.21, kt 44.65 N/m
Change for A1g + 5 cm^-1: k 1.4, kc 1.43, kt 1.43 N/m
Change for Eg + 5 cm^-1: k 2.7, kc -1.36, kt 2.72 N/m
Change for T1u + 5 cm^-1: k 4.0, kc 0.00, kt -4.04 N/m
Mean quanta in a 80 cm^-1 mode at 350 K: 2.57
success
```
